# Charge neutrality level and electron accumulation at In2O3 surfaces

An n-type semiconductor whose surface carries intrinsic surface states gains electrons near that surface if the charge neutrality level $E_N$ lies above the bulk Fermi level $\mu$, and loses them if $E_N$ lies below $\mu$. In In$_2$O$_3$, $E_N$ is placed above the conduction band minimum (CBM). In lightly or moderately doped material $\mu$ is near or below the CBM, hence below $E_N$. Surface states between the two levels then give up electrons, and these collect beneath the surface. The comparison that decides the sign is with $\mu$, not with the CBM, so sufficiently heavy doping reverses the result.

The rule follows from a model with a parabolic conduction band and local Fermi statistics. Quantum confinement at the surface moves the crossover to a lower $\mu$, as a later section shows. The position of $E_N$ is taken as a given property of the material; the model derives its consequences.

## The charge on the surface states

A donor-type state is neutral when filled and positive when empty. An acceptor-type state is neutral when empty and negative when filled. Let $D_d(E)$ and $D_a(E)$ be their densities per energy and area, and let $\mu_s$ be the Fermi level at the surface. Energies of surface states, and $\mu_s$ and $E_N$ with them, are measured from the CBM at the surface. With $f=[1+e^{(E-\mu_s)/kT}]^{-1}$, the net number of positive elementary charges per area is

$$N_{ss}(\mu_s)=\int D_d(1-f)\,dE-\int D_a f\,dE .$$

Raising $\mu_s$ raises $f$ at every energy. The first term shrinks, the subtracted term grows, and $N_{ss}$ falls. With both kinds of state present, it is positive for very low $\mu_s$ and negative for very high $\mu_s$. It therefore has one zero, and the value of $\mu_s$ at that zero is the charge neutrality level $E_N$.

For the worked case, take a constant density $D$, donor-type below $E_N$ and acceptor-type above. Put $x=(E_N-\mu_s)/kT$. The two integrals are

$$\int_{-\infty}^{E_N}(1-f)\,dE=kT\ln(1+e^{x}),\qquad
\int_{E_N}^{\infty}f\,dE=kT\ln(1+e^{-x}).$$

The infinite limits are harmless because each integrand decays exponentially toward its infinite limit. Since $1+e^x=e^x(1+e^{-x})$, the logarithms differ by $x$, and

$$N_{ss}=D(E_N-\mu_s). \tag{1}$$

Temperature has dropped out of the net charge, although it affects the numbers of charged donor-type and acceptor-type states separately.

Some of these states lie above the CBM and may mix with conduction states of the same energy. They are then resonances rather than bound states, but in equilibrium their filling is still set by $f$.

## Band bending and the sign rule

Let $z$ be the depth below the surface and $\phi(z)$ the electrostatic potential relative to the bulk. An electron has potential energy $-e\phi$, so the CBM moves down by $v=e\phi$. The Fermi level is flat in equilibrium, and its height above the local CBM is $\mu+v(z)$. The surface states move with the surface bands, hence $\mu_s=\mu+v_s$, where $v_s=v(0)$.

If $n(E)$ is the electron density when the Fermi level is $E$ above the local CBM, a parabolic band of mass $m$ gives

$$n(E)=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\int_0^\infty\frac{\sqrt{x}\,dx}{1+e^{(x-E)/kT}} .$$

The bulk donors are uniform and fully ionised, so $N_D=n(\mu)$. Holes are neglected, which requires the Fermi level to stay well above the valence band. The charge density is $e(N_D-n)$, and Poisson's equation $\phi''=-\rho/\varepsilon$ becomes

$$v''=\frac{e^2}{\varepsilon}\,[\,n(\mu+v)-N_D\,]. \tag{2}$$

There is no field outside the sample. Gauss's law across the surface sheet then gives an inward field $F=eN_{ss}/\varepsilon$ just inside. Because $F=-\phi'=-v'/e$,

$$v'(0)=-\frac{e^2}{\varepsilon}N_{ss}. \tag{3}$$

Integrating (2) from the surface to the bulk, where $v'=0$, gives $-v'(0)=(e^2/\varepsilon)\int(n-N_D)\,dz$. Comparison with (3) shows that $N_{ss}$ equals the number of excess electrons per area,

$$N_{exc}=\int_0^\infty(n-N_D)\,dz .$$

Positive $N_{exc}$ means accumulation and negative $N_{exc}$ means depletion.

To relate $N_{exc}$ to $v_s$, define $P(E)=\int_{-\infty}^{E}n(E')\,dE'$, so that $dP/dE=n$. Multiply (2) by $v'$. The left side is the derivative of $v'^2/2$, and the right side is the derivative of $(e^2/\varepsilon)G$, where

$$G(v)=P(\mu+v)-P(\mu)-N_Dv .$$

In the bulk both $v'$ and $G$ vanish, so $v'^2=2(e^2/\varepsilon)G(v)$. The slope $dG/dv=n(\mu+v)-n(\mu)$ has the sign of $v$, because $n$ rises with its argument. Thus $G$ is positive for $v\neq0$ and grows in both directions from zero. It follows that $v'$ cannot vanish before $v$ does, and $v$ decays to the bulk without turning. Its slope at the surface is opposite in sign to $v_s$. With (3),

$$N_{exc}(v_s)=\mathrm{sgn}(v_s)\sqrt{\frac{2\varepsilon}{e^2}\,G(v_s)} . \tag{4}$$

This is an increasing function of $v_s$ that passes through zero at $v_s=0$.

Equilibrium requires

$$N_{ss}(\mu+v_s)=N_{exc}(v_s). \tag{5}$$

The left side falls with $v_s$ and vanishes at $v_s=E_N-\mu$. The right side rises and vanishes at $v_s=0$. If $E_N>\mu$, the left side is the larger at $v_s=0$ and the smaller at $v_s=E_N-\mu$, so the curves cross once, between those values. Both the bending and the excess electron number are positive. If $E_N<\mu$, the same argument gives one crossing at negative $v_s$. Nothing here required a constant $D$; a falling $N_{ss}$ was enough.

The energy balance gives the rule its physical content. With flat bands, an electron in a donor-type state at energy $E>\mu$ can lower its energy by $E-\mu$ on moving to the electron reservoir at $\mu$. It leaves a positive charge behind. That charge pulls the bands down, and the remaining surface states with them, until further transfer no longer pays. Donor-type states well below $\mu_s$ stay filled and neutral, so being donor-type is not sufficient for ionisation.

For $E_N$ in the gap and below $\mu$, the flat-band filling includes surface states between $E_N$ and $\mu$ that would be mostly empty at neutrality. The electrons in them come from the conduction band, and the familiar depletion layer results. In the local model, an $E_N$ above the CBM excludes this outcome for every sample with $\mu$ below the CBM. It is not a necessary condition there, since an $E_N$ between $\mu$ and the CBM also gives accumulation, with a bending smaller than $E_N-\mu$. Confinement shifts these boundaries: for the parameters used below, with $10^{18}$ donors per cm$^3$ and an impenetrable wall, $E_N$ must exceed $\mu$ by about 0.02 eV before electrons accumulate.

## An In$_2$O$_3$-like surface

Take rough, typical parameters: $m=0.2\,m_e$, relative permittivity 9, gap 2.9 eV, $E_N=0.4$ eV, $N_D=10^{18}$ cm$^{-3}$ and $T=300$ K. The surface-state density is chosen as $D=10^{14}$ eV$^{-1}$ cm$^{-2}$, or 1 eV$^{-1}$ nm$^{-2}$. Solving $n(\mu)=N_D$ gives $\mu=-0.017$ eV. Full ionisation is an assumption at this density: a hydrogenic donor with these parameters has its level 0.034 eV below the CBM and a radius of 2.4 nm, so $10^{18}$ cm$^{-3}$ lies near the Mott density of about $1.3\times10^{18}$ cm$^{-3}$. If the donors kept isolated levels, only 41% would be ionised in the bulk and $\mu$ would be $-0.042$ eV; the bending found below would be about 0.024 eV larger, while the surface charge would change by only about 1%. With flat bands the states would hold

$$D(E_N-\mu)=4.17\times10^{13}\ \mathrm{cm^{-2}}$$

positive charges. Equation (2), solved by finite differences together with the balance (5), gives $v_s=0.325$ eV. The surface Fermi level is then $\mu_s=0.308$ eV above the surface CBM, and (1) gives

$$N_{exc}=10^{14}(0.400-0.3077)=9.2\times10^{12}\ \mathrm{cm^{-2}}.$$

The bending has thus prevented 78% of the flat-band charge from forming. Of the charged surface states, $9.30\times10^{12}$ cm$^{-2}$ are ionised donor-type states and $0.07\times10^{12}$ cm$^{-2}$ are thermally filled acceptor-type states. Donor ionisation supplies nearly all the charge.

The local electron density at the surface is $7.0\times10^{19}$ cm$^{-3}$, seventy times the bulk value. There the gas is degenerate, $n\propto E^{3/2}$, and integration gives $P\simeq\tfrac25 nE$. With $e^2/\varepsilon=2.01$ eV nm and the small bulk terms in $G$ dropped, (4) becomes

$$N_{exc}\simeq\sqrt{\frac{2}{2.01}\times0.4\times0.0700\times0.308}\ \mathrm{nm^{-2}}
=0.093\ \mathrm{nm^{-2}},$$

in agreement with the full solution. The surface field is $(e/\varepsilon)N_{ss}=2.01\times0.0923=0.186$ V/nm, or 1.9 MV/cm.

Now move $E_N$ to 0.6 eV below the CBM, holding all else fixed. The bending becomes $-0.560$ eV and the excess becomes $-2.3\times10^{12}$ cm$^{-2}$. In this limit $n\simeq0$ at the surface and $G\simeq N_D(|v_s|-kT)$, because $P(\mu)\simeq N_DkT$ for a nearly non-degenerate bulk. The lost charge corresponds to full depletion over $|N_{exc}|/N_D=23$ nm.

The two layers differ in more than sign. Depletion must uncover fixed donors, whose density cannot exceed $N_D$. At $10^{18}$ cm$^{-3}$ the layer is therefore wide, and once the surface is emptied of electrons its charge grows roughly as $|v_s|^{1/2}$. Accumulation draws on mobile electrons whose density rises with bending. In the degenerate limit $P\propto\mu_s^{5/2}$, and (4) gives $N_{exc}\propto\mu_s^{5/4}$.

## How many surface states are enough?

A second relation shows what controls the amount of charge. Multiply (2) by $z$ and integrate. By parts, $\int_0^\infty zv''dz=[zv']_0^\infty-\int_0^\infty v'dz=v_s$, because the boundary term vanishes and $v$ goes to zero in the bulk. For nonzero $N_{exc}$, define the mean depth $\bar z=\int z(n-N_D)dz/N_{exc}$. Then

$$v_s=\frac{e^2}{\varepsilon}N_{exc}\bar z . \tag{6}$$

Inserting this in $N_{exc}=D(E_N-\mu-v_s)$ and collecting $N_{exc}$ gives

$$N_{exc}=\frac{D(E_N-\mu)}{1+(e^2/\varepsilon)D\bar z}. \tag{7}$$

The depth $\bar z$ itself depends on the solution, so (7) is a way to read the result rather than a closed formula. In the example, (6) gives $\bar z=0.3246/(2.01\times0.0923)=1.75$ nm. The denominator of (7) is therefore 4.5, which accounts for the reduction from the flat-band charge.

Varying $D$ with all other inputs fixed gives:

| $D$ (eV$^{-1}$ cm$^{-2}$) | $v_s$ (eV) | $N_{exc}$ (cm$^{-2}$) |
|---|---|---|
| $10^{12}$ | 0.027 | $3.9\times10^{11}$ |
| $10^{13}$ | 0.133 | $2.8\times10^{12}$ |
| $10^{14}$ | 0.325 | $9.2\times10^{12}$ |
| $10^{15}$ | 0.405 | $1.23\times10^{13}$ |

With few states, the supply of charge limits the bending. With many, $v_s$ approaches $E_N-\mu=0.417$ eV, and the surface Fermi level is pinned close to $E_N$. The high neutrality level fixes the sign, while the state density decides whether the layer is substantial. At $D=10^{12}$ eV$^{-1}$ cm$^{-2}$ the surface Fermi level is 0.01 eV above the CBM, which is less than $kT$, so the surface is not strongly degenerate.

## Heavy doping reverses the sign

In the local model the crossover is $\mu=E_N$, or $N_D=n(E_N)$. For a degenerate parabolic band,

$$n(E_N)\simeq\frac{1}{3\pi^2}\left(\frac{2mE_N}{\hbar^2}\right)^{3/2}.$$

With $\hbar^2/m_e=0.0762$ eV nm$^2$, the bracket is $2.10$ nm$^{-2}$ and the density is $1.03\times10^{20}$ cm$^{-3}$. The finite-temperature integral gives the same value to this precision.

At $N_D=5\times10^{20}$ cm$^{-3}$, with $E_N$ still 0.4 eV above the CBM, the bulk Fermi level is 1.15 eV. The bending is $-0.48$ eV and the excess is $-2.6\times10^{13}$ cm$^{-2}$. Electrons are depleted even though the neutrality level lies above the CBM. The layer is not insulating, however: $\mu_s$ is still about 0.67 eV above the surface CBM, so the surface has fewer electrons than the bulk but remains metallic. The parabolic band is a rough description at such energies. The mean depth of this layer, 0.9 nm by (6), is also smaller than the donor spacing (1.3 nm) and the Fermi wavelength (2.6 nm), and the surface field is 5.3 MV/cm, so uniform donor charge and local statistics are both strained. The sign is the result to keep; the values are rough.

## What confinement changes

Local statistics treat each depth as a piece of uniform electron gas. At the accumulated surface the Fermi wave number is $(3\pi^2\times0.0700)^{1/3}=1.27$ nm$^{-1}$, which corresponds to a wavelength of 4.9 nm. This exceeds the mean depth of 1.75 nm, so the approximation cannot be quantitatively reliable.

A better density comes from

$$-\frac{\hbar^2}{2m}\psi_j''-v\,\psi_j=E_j\psi_j,\qquad \psi_j(0)=0 .$$

Motion parallel to the surface remains free and has, with spin, the constant density of states $m/\pi\hbar^2$ per area. Integrating this with the Fermi function above each $E_j$ gives

$$n(z)=\frac{mkT}{\pi\hbar^2}\sum_j|\psi_j(z)|^2\ln\!\left(1+e^{(\mu-E_j)/kT}\right).$$

This density replaces the local one in Poisson's equation. The coupled equations were iterated to self-consistency by finite differences for a film 60 nm thick with two equal surfaces, whose middle serves as bulk.

For the main example, the bending becomes 0.359 eV and the excess $5.8\times10^{12}$ cm$^{-2}$, which is 37% below the local result. The density peaks at $2.0\times10^{19}$ cm$^{-3}$, 1.8 nm below the surface. The lowest subband lies 0.064 eV below the Fermi level, so the layer remains occupied and degenerate, but far less so than the local model suggests.

Equation (7) explains the reduction. It used Poisson's equation and the surface charge law, not local statistics, and therefore still holds. The wall pushes the electrons deeper, to $\bar z=3.07$ nm, and the denominator rises from 4.5 to 7.2. Each transferred electron produces more bending, and transfer stops sooner.

The wall also moves the crossover. At a neutral surface $N_{exc}=0$, but electrons excluded from the outermost layer must reappear deeper. This leaves a dipole $\int z(n-N_D)dz>0$, and the moment integral that led to (6) gives a positive bending $v_0$ without any surface charge. The neutral surface now requires $\mu+v_0=E_N$, so it occurs at a lower $\mu$. The calculation places it at $N_D=5.3\times10^{19}$ cm$^{-3}$, about half the local value. Since $\mu\propto n^{2/3}$ in a degenerate band, this density corresponds to $\mu\simeq0.26$ eV and $v_0\simeq0.14$ eV. An impenetrable wall is an extreme description of a surface, so the factor of two measures the sensitivity of the crossover rather than correcting it precisely. For the sample with $5\times10^{20}$ cm$^{-3}$ the wall leaves the sign unchanged: the excess is $-3.5\times10^{13}$ cm$^{-2}$.

## Smaller corrections and the real surface

Non-parabolicity can be sized by $E(1+\alpha E)=\hbar^2k^2/2m$, with the two-band estimate $\alpha=(1-m/m_e)^2/E_g=0.22$ eV$^{-1}$. Because $n\propto k^3$, the density at $E_N$ grows by a factor $(1+\alpha E_N)^{3/2}\simeq1.135$, and the local crossover density rises by about 14%. This sizes the effect only loosely, because the 2.9 eV gap of In$_2$O$_3$ is dipole-forbidden and the two-band formula does not strictly apply to it; $\alpha=0.5$ eV$^{-1}$ would raise the crossover density by 32%. Exchange in a uniform gas lowers the energy of an electron at the Fermi wave number $k_F$ by $(e^2/4\pi\varepsilon)k_F/\pi$. At the quantum density peak this is 0.04 eV with the static permittivity. That is a low estimate: a high-frequency permittivity near 4 gives 0.10 eV, and a strictly two-dimensional gas of the same sheet density gives 0.06 eV with the static value. Exchange is thus a noticeable fraction of $E_N$ and is comparable to the depth of the lowest subband below the Fermi level.

Heating to 400 K at fixed $N_D$ changes the local sheet density by 1%. The bending rises to 0.346 eV, largely because the bulk Fermi level falls by about 0.02 eV while the surface level hardly moves. If the surface states extend 0.3 nm inward, an unscreened field of 1.9 MV/cm would change the potential energy by 0.056 eV across them. Screening makes the change somewhat smaller, so treating the states as a sheet neglects at most about 17% of the local bending.

In the main example the field is high, but the total bending with confinement is 12% of the gap. The valence band edge nowhere reaches the energy of the conduction band edge elsewhere in the layer, so band-to-band tunnelling has no energy window. An electron crossing the layer gains less than the gap and cannot create an electron-hole pair by impact.

Real In$_2$O$_3$ surfaces often show electron accumulation, with sheet densities of roughly $10^{13}$ cm$^{-2}$, but the effect depends on preparation. Oxygen deficiency at the surface can supply donors of another origin, so observing accumulation does not by itself establish the mechanism described here. The chosen mass, permittivity and gap are typical, whereas $D$ is an assumption and $E_N$ is uncertain by an amount that matters.

The assumption most readily broken in a device is the absence of adsorbed charge. Let adsorbates such as oxygen hold $N_{ads}$ electrons per area. The balance becomes

$$D(E_N-\mu-v_s)-N_{ads}=N_{exc}(v_s),$$

which is the original equation with $E_N$ replaced by $E_N-N_{ads}/D$. An adsorbed charge of $10^{13}$ cm$^{-2}$ lowers the effective neutrality level by 0.1 eV. In the local model, flat bands require $N_{ads}=D(E_N-\mu)=4.2\times10^{13}$ cm$^{-2}$. This is more than four times the accumulated charge it removes, because the surface states ionise further as the bands rise. A larger adsorbed charge produces depletion despite the high intrinsic neutrality level.

For thin films the layer can dominate the electron count. Ten nanometres of bulk material at $10^{18}$ cm$^{-3}$ contain $10^{12}$ electrons per cm$^2$, against an excess of $5.8\times10^{12}$ cm$^{-2}$ at one surface with confinement included. This comparison assumes a film thick enough to retain a bulk region. In a film only 10 nm thick the accumulation layers at the two faces already overlap, and Poisson's equation must be solved with both surfaces present.
